## Valley curvature and circular dichroism of a gapped Dirac monolayer

**Problem.** Near valley $\tau=\pm1$ a model monolayer has, for spin $s=\pm1$, the Hamiltonian

$$H=at(\tau k_x\sigma_x+k_y\sigma_y)+\frac{\Delta}{2}\sigma_z-\lambda\tau s\,\frac{\sigma_z-1}{2}.$$

The Pauli matrices act on two orbitals, $\mathbf k$ is measured from the valley point, and $a,t>0$, $0<\lambda<\Delta$.

(a) Solve the single $2\times2$ matrix with $\tau=+1$, fixed $s$, $k_y=0$ and $2atk_x=3D/4$, where $D=\Delta-\tau s\lambda$. Find its energies, circular matrix elements and Berry curvature.
(b) Derive the mass, curvature and circular matrix elements for all $\mathbf k,\tau,s$.
(c) Compare (a) with (b).
(d) Evaluate the results for a model WS$_2$ monolayer.

**Conventions.** Let $\gamma=at$, and let $c$ and $v$ label the upper and lower band. With the free-electron mass $m_0$,

$$P_\pm=P_x\pm iP_y,\qquad P_j=\frac{m_0}{\hbar}\langle c|\partial_{k_j}H|v\rangle .$$

The Berry connection is $\mathbf A=i\langle u|\nabla_{\mathbf k}u\rangle$ and the curvature is $\Omega=\partial_{k_x}A_y-\partial_{k_y}A_x$.

### (a) The smallest model: two levels at one wave vector

Collecting the terms in $\sigma_z$ and in the unit matrix gives

$$H=\frac{\tau s\lambda}{2}+\frac D2\sigma_z+\gamma(\tau k_x\sigma_x+k_y\sigma_y).$$

The first term shifts both levels equally. At the stated wave vector the rest is

$$H_0=\frac D8\begin{pmatrix}4&3\\3&-4\end{pmatrix}.$$

Its eigenvalues are $\pm5D/8$, with eigenvectors

$$|c\rangle=\frac{1}{\sqrt{10}}\begin{pmatrix}3\\1\end{pmatrix},\qquad |v\rangle=\frac{1}{\sqrt{10}}\begin{pmatrix}1\\-3\end{pmatrix}.$$

The level separation is therefore $W=5D/4$.

**Circular matrix elements.** Here $\partial_{k_x}H=\gamma\sigma_x$ and $\partial_{k_y}H=\gamma\sigma_y$, so

$$\frac{\hbar P_+}{m_0\gamma}=\langle c|\sigma_x+i\sigma_y|v\rangle=-\frac95,\qquad
\frac{\hbar P_-}{m_0\gamma}=\langle c|\sigma_x-i\sigma_y|v\rangle=\frac15 .$$

Hence $|P_+|^2:|P_-|^2=9^2:1$.

**Curvature.** The definition gives $\Omega_c=-2\,\mathrm{Im}\langle\partial_{k_x}c|\partial_{k_y}c\rangle$. Insert the completeness relation. The part along $|c\rangle$ is real and drops out. For the part along $|v\rangle$, first-order perturbation theory gives $\langle v|\partial_{k_j}c\rangle=\langle v|\partial_{k_j}H|c\rangle/W$. Thus

$$\Omega_c=-\frac{2}{W^2}\,\mathrm{Im}\big[\langle c|\partial_{k_x}H|v\rangle\langle v|\partial_{k_y}H|c\rangle\big].$$

With $\langle c|\sigma_x|v\rangle=-4/5$ and $\langle v|\sigma_y|c\rangle=-i$,

$$\Omega_c=-\frac85\,\frac{\gamma^2}{W^2}=-\frac85\left(\frac45\right)^2\frac{\gamma^2}{D^2}.$$

### (b) The general statement

**Energies and mass.** The square of the traceless part of $H$ is $W^2/4$ times the unit matrix, so

$$E_{c,v}=\frac{\tau s\lambda}{2}\pm\frac W2,\qquad W=\sqrt{D^2+4\gamma^2k^2}.$$

To second order in $k$, $W/2=D/2+\gamma^2k^2/D$. Equating the last term to $\hbar^2k^2/(2m)$ gives

$$m=\frac{\hbar^2D}{2a^2t^2}.$$

The upper band has effective mass $m$ and the lower band $-m$.

**Eigenvectors.** Write $\mathbf k=k(\cos\varphi,\sin\varphi)$, $\cos\theta=D/W$ and $\sin\theta=2\gamma k/W$. Then

$$|c\rangle=\begin{pmatrix}\cos\frac\theta2\\ \tau e^{i\tau\varphi}\sin\frac\theta2\end{pmatrix},\qquad
|v\rangle=\begin{pmatrix}\sin\frac\theta2\\ -\tau e^{i\tau\varphi}\cos\frac\theta2\end{pmatrix}.$$

**Curvature.** The connection of $|c\rangle$ has the azimuthal component $A_\varphi=-\tau\sin^2(\theta/2)/k$ and no radial component. Therefore

$$\Omega_c=\frac1k\frac{d(kA_\varphi)}{dk}=\frac{\tau}{2k}\frac{d}{dk}\frac DW=-\tau\,\frac{2a^2t^2D}{(D^2+4a^2t^2k^2)^{3/2}} .$$

Exchanging $c$ and $v$ in the formula of part (a) conjugates the product in brackets, so $\Omega_v=-\Omega_c$. Reversing $\tau$ and $s$ together leaves $D$ unchanged and reverses the curvature.

**Dichroism.** The operator $\tau\sigma_x\pm i\sigma_y$ connects the two orbitals in one direction, which is set by the sign of $\pm\tau$. Between $|c\rangle$ and $|v\rangle$ its magnitude is $2\cos^2(\theta/2)=1+\cos\theta$ for $\pm\tau=+1$ and $2\sin^2(\theta/2)=1-\cos\theta$ for $\pm\tau=-1$. Both cases are contained in

$$|P_\pm|^2=\left(\frac{m_0at}{\hbar}\right)^2\left(1\pm\frac{\tau D}{\sqrt{D^2+4a^2t^2k^2}}\right)^2 .$$

Now let a weak uniform field have vector potential $\mathrm{Re}[A_0\boldsymbol\epsilon_\pm e^{-i\omega t'}]$, with time $t'$ and $\boldsymbol\epsilon_\pm=(\hat{\mathbf x}\pm i\hat{\mathbf y})/\sqrt2$. The upper sign rotates from $x$ towards $y$. Replacing $\mathbf k$ by $\mathbf k+e\mathbf A_{\rm field}/\hbar$ for electron charge $-e$ gives an absorption matrix element proportional to $\boldsymbol\epsilon_\pm\cdot\mathbf P=P_\pm/\sqrt2$. For a filled lower and an empty upper band, Fermi's golden rule then gives rates proportional to $|P_\pm|^2$ at $\hbar\omega=W$. The degree of circular dichroism is

$$\eta=\frac{|P_+|^2-|P_-|^2}{|P_+|^2+|P_-|^2}=\frac{2\tau DW}{D^2+W^2}.$$

At $k=0$ this is $\eta=\tau$: each valley absorbs one sense of rotation.

Curvature and dichroism are linked by

$$\Omega_c=-\frac{\hbar^2}{2m_0^2W^2}\left(|P_+|^2-|P_-|^2\right).$$

### (c) Comparison

For part (a), $\tau=+1$ and $D/W=4/5$.

| Quantity | From the single matrix | From the general formula |
|---|---|---|
| $W/D$ | $5/4$ | $\sqrt{1+(3/4)^2}=5/4$ |
| $\hbar\lvert P_+\rvert/(m_0\gamma)$ | $9/5$ | $1+4/5$ |
| $\hbar\lvert P_-\rvert/(m_0\gamma)$ | $1/5$ | $1-4/5$ |
| $\Omega_cD^2/\gamma^2$ | $-(8/5)(4/5)^2$ | $-2(4/5)^3$ |

The entries agree line by line. The dichroism at this wave vector is $\eta=$ 0.976. In the valley $\tau=-1$, at the same $D$ and $k$, the values of $|P_+|$ and $|P_-|$ are exchanged, and $\Omega_c$ and $\eta$ change sign.

### (d) Numbers for a model WS$_2$ monolayer

The length $a$ is set equal to the in-plane lattice constant of bulk 2H-WS$_2$, 3.153 Å at 300 K (compiled value, arXiv:1605.07067). The other parameters are assumed: $t=$ 1.4 eV, $\Delta=$ 1.8 eV and $\lambda=$ 0.2 eV. They give $\gamma=$ 4.41 eV Å.

Let $k_*=3D/(8\gamma)$ be the wave vector of part (a).

| Quantity | $\tau s=+1$ | $\tau s=-1$ |
|---|---|---|
| $D$ (eV) | 1.60 | 2.00 |
| $m/m_0$ | 0.313 | 0.391 |
| $\lvert\Omega_c(0)\rvert$ (Å$^2$) | 15.2 | 9.74 |
| $k_*$ (Å$^{-1}$) | 0.136 | 0.170 |
| $W(k_*)$ (eV) | 2.00 | 2.50 |
| $\lvert\Omega_c(k_*)\rvert$ (Å$^2$) | 7.79 | 4.99 |

Since $m\propto D$ and $|\Omega_c(0)|\propto D^{-2}$ at fixed $\gamma$, the pair $\tau s=+1$, which has the smaller gap, has the smaller mass and the larger curvature at the valley point. In both columns $|\Omega_c(k_*)|=(4/5)^3|\Omega_c(0)|$, as the two-level matrix requires.